# Bandwidths and Gaps of a Delta-Prime Comb: a program that tests the result

```python
# Comb of delta-prime point interactions, spacing a, strength beta:
#   psi' is continuous and psi jumps by beta*psi' at every point.
# Result under test: band widths tend to 8/|b| and gaps grow as
# (2n+1)*pi^2 - 8/|b|, in units E0 = hbar^2/(2 m a^2), with b = beta/a.
# q = k*a, E = q^2, theta = Bloch phase per cell, n = band index.
# Reference road: diagonalize the energy form
#   integral |psi'|^2 + |jump|^2/b   in Legendre polynomials on one cell.
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.linalg import eigh
from scipy.optimize import brentq

PI = np.pi


def bloch_solve(b, theta, size=56):
    """Energies and states of one cell from the energy form."""
    nodes, weights = leg.leggauss(size + 2)
    j = np.arange(size)
    norm = np.sqrt(2 * j + 1.0)
    slopes = 2 * norm[:, None] * leg.legval(nodes, leg.legder(np.eye(size)))
    kinetic = (slopes * (weights / 2)) @ slopes.T
    left, right = norm * (-1.0) ** j, norm
    jump = np.exp(1j * theta) * left - right
    return eigh(kinetic + np.outer(jump.conj(), jump) / b)


def band_edges(b, count, size=56):
    e0 = bloch_solve(b, 0.0, size)[0][:count]
    e1 = bloch_solve(b, PI, size)[0][:count]
    return np.minimum(e0, e1), np.maximum(e0, e1)


def top_edge(b, n):
    """Upper edge q for b > 0 from the derived edge condition."""
    def condition(d):
        return b * (n * PI + d) / 2 * np.sin(d / 2) - np.cos(d / 2)
    return n * PI + brentq(condition, 0.0, PI, xtol=1e-14)


# ---- repulsive example ----
b = 2.0
count = 14
bottom, top = band_edges(b, count)
bottom_small, top_small = band_edges(b, count, 48)
basis_shift = max(np.abs(bottom - bottom_small).max(),
                  np.abs(top - top_small).max())
assert basis_shift < 1e-6
index = np.arange(count)
width = top - bottom
gap = bottom[1:] - top[:-1]
limit = 8 / b
C = 16 / b**2 + 32 / (3 * b**3)

# edges from diagonalization against the derived edge conditions
assert np.allclose(bottom, (index * PI) ** 2, atol=1e-6)
derived_top = np.array([top_edge(b, n) ** 2 for n in index])
edge_error = np.abs(top - derived_top).max()
assert edge_error < 1e-6

# dispersion relation at interior Bloch phases, and edges bound the bands
dispersion_error = 0.0
for theta in (0.4, 1.0, 1.9, 2.8):
    energy = bloch_solve(b, theta)[0][:count]
    q = np.sqrt(energy)
    residual = np.cos(q) - b * q / 2 * np.sin(q) - np.cos(theta)
    dispersion_error = max(dispersion_error, np.abs(residual).max())
    assert np.all(energy > bottom) and np.all(energy < top)
assert dispersion_error < 1e-6

# the variational state obeys both jump conditions
theta = 1.0
state = bloch_solve(b, theta, 48)[1][:, 5]
j = np.arange(48)
norm = np.sqrt(2 * j + 1.0)
phase = np.exp(1j * theta)
value_left = phase * np.sum(state * norm * (-1.0) ** j)
value_right = np.sum(state * norm)
slope_right = np.sum(state * norm * j * (j + 1))
slope_left = phase * np.sum(state * norm * j * (j + 1) * (-1.0) ** (j + 1))
slope_mismatch = abs(slope_left - slope_right)
jump_mismatch = abs(value_left - value_right - b * slope_right)
assert abs(slope_right) > 0.1
assert slope_mismatch < 1e-4 and jump_mismatch < 1e-4

# two-sided width bound, gap bound and leading correction
for n in range(1, count):
    assert 0 < limit - width[n] < C / (n * PI) ** 2
for n in range(1, count - 1):
    excess = gap[n] - ((2 * n + 1) * PI**2 - limit)
    assert 0 < excess < C / (n * PI) ** 2
C_measured = (limit - width[12]) * (12 * PI) ** 2
assert abs(C_measured - C) < 0.05
gap_step = gap[12] - gap[11]
assert abs(gap_step - 2 * PI**2) < 1e-2

# cosine band shape, with an error falling as 1/n^2
shape_error = {6: 0.0, 12: 0.0}
for theta in np.linspace(0, PI, 9):
    energy = bloch_solve(b, theta)[0]
    for n in shape_error:
        cosine = (n * PI) ** 2 + 4 / b * (1 - (-1) ** n * np.cos(theta))
        shape_error[n] = max(shape_error[n], abs(energy[n] - cosine))
shape_ratio = shape_error[12] / shape_error[6]
assert 0.2 < shape_ratio < 0.3


def transmission(b, q):
    """|t|^2 from the two matching conditions; unknowns r and t."""
    matrix = np.array([[1, 1], [-1, 1 - 1j * b * q]])
    r, t = np.linalg.solve(matrix, np.array([1, 1]))
    assert abs(abs(r) ** 2 + abs(t) ** 2 - 1) < 1e-12
    return abs(t) ** 2


for q in (0.3, 2.0, 15.0, 40.0):
    assert abs(transmission(b, q) - 1 / (1 + (b * q / 2) ** 2)) < 1e-12
q_mid = np.sqrt((bottom[12] + top[12]) / 2)
T_mid = transmission(b, q_mid)
width_from_t = 4 * q_mid * np.sqrt(T_mid)
assert abs(width_from_t - width[12]) < 0.01

print("Energies in E0 = hbar^2/(2 m a^2); q = k a")
print(f"b = beta/a = {b:.1f}; limiting width 8/b = {limit:.4f} E0")
print(f"gap slope 2 pi^2 = {2 * PI**2:.4f} E0 per band")
print(" n    bottom       top     width   gap above  (E0)")
for n in range(13):
    print(f"{n:2d} {bottom[n]:9.4f} {top[n]:9.4f} {width[n]:9.5f}"
          f" {gap[n]:10.4f}")
print(f"gap 12 minus gap 11 = {gap_step:.5f} E0")
print(f"gap law at n=12: {25 * PI**2 - limit:.4f} E0")
print(f"C derived = {C:.4f}, from band 12 = {C_measured:.4f} E0")
print(f"bound C/(12 pi)^2 = {C / (12 * PI)**2:.5f} E0")
print(f"shift of edges, basis 48 to 56: {basis_shift:.1e} E0")
print(f"largest top-edge difference: {edge_error:.1e} E0")
print(f"largest dispersion residual: {dispersion_error:.1e}")
print(f"slope mismatch {slope_mismatch:.1e}, jump {jump_mismatch:.1e}")
print(f"cosine-band error n=6: {shape_error[6]:.5f} E0")
print(f"cosine-band error n=12: {shape_error[12]:.5f} E0")
print(f"ratio of these errors = {shape_ratio:.3f}")
print(f"mid band 12: q = {q_mid:.4f}, |t|^2 = {T_mid:.3e}")
print(f"width estimate 4 q |t| = {width_from_t:.5f} E0")

# ---- attractive sign ----
for b_neg in (-2.0, -0.5):
    s = abs(b_neg)
    low, high = band_edges(b_neg, count)
    assert np.sum(bloch_solve(b_neg, 1.0)[0] < 0) == 1
    kappa = np.sqrt(-low[0])
    assert abs(kappa * np.tanh(kappa / 2) - 2 / s) < 1e-6
    assert np.allclose(high[1:], (index[1:] * PI) ** 2, atol=1e-6)
    for n in range(2, count):
        w = high[n] - low[n]
        assert 8 / s - 32 / (3 * s**3 * low[n]) < w
        assert w < 8 / s + 16 / (s**2 * low[n])
    if s < 1:
        assert abs(low[1]) < 1e-6
    print(f"b = {b_neg:.1f}: lowest band {low[0]:.4f} to "
          f"{high[0] + 0.0:.4f} E0")
    print(f"  widths n=1,2,12: {high[1] - low[1]:.4f}, "
          f"{high[2] - low[2]:.4f}, {high[12] - low[12]:.4f} E0")
    print(f"  limiting width {8 / s:.4f} E0")

# ---- weak coupling: late onset of the limit ----
b_weak = 0.1
weak_width = {n: top_edge(b_weak, n) ** 2 - (n * PI) ** 2
              for n in (1, 6, 20, 60)}
low, high = band_edges(b_weak, 7)
for n in (1, 6):
    assert abs(high[n] - low[n] - weak_width[n]) < 1e-6
assert weak_width[1] < 0.5 * 8 / b_weak
assert weak_width[60] > 0.95 * 8 / b_weak
print(f"b = {b_weak}: onset index 2/(pi b) = {2 / (PI * b_weak):.2f}")
for n, w in weak_width.items():
    print(f"  width n={n}: {w:.3f} E0 (limit {8 / b_weak:.1f})")
print("success")
```

Running it gives:

```
Energies in E0 = hbar^2/(2 m a^2); q = k a
b = beta/a = 2.0; limiting width 8/b = 4.0000 E0
gap slope 2 pi^2 = 19.7392 E0 per band
 n    bottom       top     width   gap above  (E0)
 0    0.0000    1.7071   1.70705     8.1626
 1    9.8696   13.4924   3.62275    25.9861
 2   39.4784   43.3572   3.87880    45.4692
 3   88.8264   92.7693   3.94291    65.1443
 4  157.9137  161.8809   3.96719    84.8593
 5  246.7401  250.7189   3.97878   104.5869
 6  355.3058  359.2909   3.98518   124.3197
 7  483.6106  487.5997   3.98908   144.0550
 8  631.6547  635.6463   3.99162   163.7917
 9  799.4380  803.4313   3.99337   183.5291
10  986.9604  990.9551   3.99462   203.2671
11 1194.2221 1198.2177   3.99555   223.0053
12 1421.2230 1425.2193   3.99626   242.7439
gap 12 minus gap 11 = 19.73850 E0
gap law at n=12: 242.7401 E0
C derived = 5.3333, from band 12 = 5.3160 E0
bound C/(12 pi)^2 = 0.00375 E0
shift of edges, basis 48 to 56: 6.2e-10 E0
largest top-edge difference: 2.5e-10 E0
largest dispersion residual: 5.5e-10
slope mismatch 8.2e-12, jump 7.8e-12
cosine-band error n=6: 0.01482 E0
cosine-band error n=12: 0.00374 E0
ratio of these errors = 0.252
mid band 12: q = 37.7256, |t|^2 = 7.021e-04
width estimate 4 q |t| = 3.99860 E0
b = -2.0: lowest band -2.3821 to 0.0000 E0
  widths n=1,2,12: 4.4355, 4.0739, 4.0019 E0
  limiting width 4.0000 E0
b = -0.5: lowest band -17.0625 to -14.6690 E0
  widths n=1,2,12: 9.8696, 15.2973, 15.9849 E0
  limiting width 16.0000 E0
b = 0.1: onset index 2/(pi b) = 6.37
  width n=1: 22.912 E0 (limit 80.0)
  width n=6: 60.876 E0 (limit 80.0)
  width n=20: 77.124 E0 (limit 80.0)
  width n=60: 79.658 E0 (limit 80.0)
success
```
